# Can two silicon atoms reverse a phosphorus atom that one cannot?: verification in Python

```python
"""
Result under test: a projectile (mass MP) cannot be reversed by one free,
stationary, lighter atom (mass MS), but two such atoms struck symmetrically
give v/v0 = (MP - 2 MS cos^2 psi)/(MP + 2 MS cos^2 psi), where +psi and -psi
are their final recoil angles. Reversal means v < 0 on the symmetry axis.
Newtonian trajectories supply the independent side of the tests.
Internal units: energy eV, length nm, mass u; the time unit follows from them.
The beam travels along +x and the two target atoms lie at y = +s/2 and -s/2.
"""
import math
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

MP, MS = 31.0, 28.0
ZP, ZS = 15, 14
TIME_FS = math.sqrt(const.atomic_mass * 1e-18 / const.e) * 1e15
COULOMB = const.e / (4 * math.pi * const.epsilon_0) * 1e9
BOHR = const.physical_constants["Bohr radius"][0] * 1e9
SCREEN = 0.8854 * BOHR / (ZP**0.23 + ZS**0.23)
ZBL = ((0.18175, 3.19980), (0.50986, 0.94229),
       (0.28022, 0.40290), (0.02817, 0.20162))


def zbl_energy(r):
    return COULOMB * ZP * ZS / r * sum(
        c * math.exp(-b * r / SCREEN) for c, b in ZBL)


def zbl_force(r):
    total = 0.0
    for c, b in ZBL:
        total += c * math.exp(-b * r / SCREEN) * (1 / r + b / SCREEN)
    return COULOMB * ZP * ZS / r * total


def collide(energy, sites, force=zbl_force, offset=0.0, tether=0.0,
            bond=None, drag=0.0, start=1.0, path=4.0, step=0.03, samples=None):
    """Integrate Newton's equations from x = -start for the time path/v0.

    The largest time step is step/v0. Returns v0, positions, velocities, solution.
    """
    n = len(sites)
    half = 2 * (n + 1)
    v0 = math.sqrt(2 * energy / MP)

    def rhs(t, state):
        s = state.tolist()
        acc = [0.0] * half
        nearest = math.inf
        for j in range(n):
            i = 2 + 2 * j
            dx, dy = s[0] - s[i], s[1] - s[i + 1]
            r = math.hypot(dx, dy)
            nearest = min(nearest, r)
            f = force(r) / r
            acc[0] += f * dx / MP
            acc[1] += f * dy / MP
            acc[i] -= (f * dx + tether * (s[i] - sites[j][0])) / MS
            acc[i + 1] -= (f * dy + tether * (s[i + 1] - sites[j][1])) / MS
        if bond is not None:
            dx, dy = s[2] - s[4], s[3] - s[5]
            r = math.hypot(dx, dy)
            f = bond(r) / r / MS
            acc[2] += f * dx
            acc[3] += f * dy
            acc[4] -= f * dx
            acc[5] -= f * dy
        if drag and nearest < 0.3:
            acc[0] -= drag * s[half] / MP
            acc[1] -= drag * s[half + 1] / MP
        return s[half:] + acc

    initial = [-start, offset]
    for site in sites:
        initial += list(site)
    initial += [v0, 0.0] + [0.0] * (2 * n)
    end = path / v0
    times = None if samples is None else np.linspace(0, end, samples)
    sol = solve_ivp(rhs, (0, end), initial, method="DOP853", rtol=1e-9,
                    atol=1e-11, max_step=step / v0, t_eval=times)
    assert sol.success
    final = sol.y[:, -1]
    return v0, final[:half].reshape(-1, 2), final[half:].reshape(-1, 2), sol


def kinetic(vel):
    return 0.5 * MP * float(vel[0] @ vel[0]) + 0.5 * MS * float(np.sum(vel[1:]**2))


def pair(separation):
    return [(0.0, separation / 2), (0.0, -separation / 2)]


def axial_ratio(energy, separation):
    v0, _, vel, _ = collide(energy, pair(separation))
    # The repulsion left at the ends of the path limits this tolerance.
    assert abs(kinetic(vel) / energy - 1) < 2e-5
    return vel[0, 0] / v0


def pair_formula(angle):
    weight = 2 * MS * math.cos(angle)**2
    return (MP - weight) / (MP + weight)


def lab_angle(velocity):
    return math.degrees(math.atan2(abs(velocity[1]), velocity[0]))


# The coded force must be the slope of the coded potential.
for r in (0.03, 0.1, 0.2):
    h = 1e-5
    slope = (zbl_energy(r - h) - zbl_energy(r + h)) / (2 * h)
    assert abs(slope / zbl_force(r) - 1) < 1e-5

energy, separation = 5.0, 0.235

# One free target: scan the impact parameter.
angle_limit = math.degrees(math.asin(MS / MP))
angles, forward = [], []
for b in np.linspace(0, 0.12, 25):
    v0, _, vel, _ = collide(energy, [(0.0, 0.0)], offset=float(b))
    angles.append(lab_angle(vel[0]))
    forward.append(vel[0, 0] / v0)
single_min = (MP - MS) / (MP + MS)
assert max(angles) < angle_limit + 1e-3
assert max(angles) > angle_limit - 0.3
assert abs(forward[0] - single_min) < 1e-5
assert min(forward) > single_min - 1e-5

# Two free targets: recoil-angle law at three energies.
records = {}
for trial in (energy, 50.0, 1000.0):
    v0, pos, vel, _ = collide(trial, pair(separation))
    psi = math.atan2(vel[1, 1], vel[1, 0])
    ratio = vel[0, 0] / v0
    assert abs(ratio - pair_formula(psi)) < 1e-4
    records[trial] = (ratio, math.degrees(psi))
critical = math.degrees(math.acos(math.sqrt(MP / (2 * MS))))
assert records[energy][0] < 0 and records[energy][1] < critical
assert records[1000.0][0] > 0 and records[1000.0][1] > critical

# Nearly hard spheres on either side of the critical contact angle.
# The path begins 0.001 nm before contact, and each step is much shorter than
# the contact time, so that the integrator resolves the abrupt force.
contact, stiffness = 0.2, 2.5e8
hard = {}
for degrees in (30, 50):
    phi = math.radians(degrees)
    v0, _, vel, _ = collide(energy, pair(2 * contact * math.sin(phi)),
                            force=lambda r: stiffness * max(contact - r, 0.0),
                            start=contact * math.cos(phi) + 0.001,
                            path=0.003, step=2e-5)
    hard[degrees] = vel[0, 0] / v0
    assert abs(kinetic(vel) / energy - 1) < 1e-6
    # The finite stiffness allows a small overlap, hence this tolerance.
    assert abs(hard[degrees] - pair_formula(phi)) < 5e-3
assert hard[30] < 0 < hard[50]

# Details of the main example. The ZBL force is purely repulsive. The closest
# distance is about a P-Si bond length, where attraction can prevent reversal.
v0, pos, vel, sol = collide(energy, pair(separation), samples=4001)
distance = np.hypot(sol.y[0] - sol.y[2], sol.y[1] - sol.y[3])
closest = float(distance.min())
change = (v0 - sol.y[6]) / (v0 - vel[0, 0])
first = int(np.argmax(change > 0.1))
last = int(np.argmax(change > 0.9))
collision_fs = (sol.t[last] - sol.t[first]) * TIME_FS
energy_p = 0.5 * MP * float(vel[0] @ vel[0])
energy_si = 0.5 * MS * float(vel[1] @ vel[1])
sideways = MS * vel[1, 1]**2 / energy
assert abs(energy_p + 2 * energy_si - energy) < 1e-5
assert sideways < 1 - MP / (2 * MS)

# Energy threshold at fixed separation; separation threshold at fixed energy.
# Both are for free silicon atoms and the ZBL P-Si repulsion alone. The Si-Si
# repulsion, which is large at the smallest separations, is left out.
threshold = math.exp(brentq(lambda q: axial_ratio(math.exp(q), separation),
                            0.0, math.log(300.0), xtol=1e-4))
limits = {}
for trial, upper in ((10.0, 0.5), (100.0, 0.3), (1000.0, 0.2), (10000.0, 0.1)):
    limits[trial] = brentq(lambda s: axial_ratio(trial, s), 0.004, upper, xtol=1e-5)
assert all(a > b for a, b in zip(list(limits.values()), list(limits.values())[1:]))

# Bonded silicon pair: a Morse bond with rough depth and stiffness.
bond_depth, bond_stiffness = 2.3, 900.0
alpha = math.sqrt(bond_stiffness / (2 * bond_depth))


def morse_force(r):
    decay = math.exp(-alpha * (r - separation))
    return -2 * bond_depth * alpha * (1 - decay) * decay


v0, pos, vel, _ = collide(energy, pair(separation), bond=morse_force)
bonded_ratio = vel[0, 0] / v0
length = math.hypot(*(pos[1] - pos[2]))
stored = bond_depth * (1 - math.exp(-alpha * (length - separation)))**2
internal = (stored + 0.25 * MS * float(np.sum((vel[1] - vel[2])**2))) / energy
mu = MP / (2 * MS)
branch = -1 if pos[0, 0] < pos[1, 0] else 1
root = (mu + branch * math.sqrt(1 - (1 + mu) * internal)) / (1 + mu)
assert abs(root - bonded_ratio) < 1e-4

# Tethering: each silicon atom on an isotropic spring with a rigid support.
# In a lattice the neighbours can move too, which makes the rebound slower.
frequency_thz = 10.0
tether = MS * (2 * math.pi * frequency_thz * 1e-3 * TIME_FS)**2
v0, _, vel, _ = collide(energy, [(0.0, 0.0)], tether=tether, path=10.0)
tethered_one = vel[0, 0] / v0
assert tethered_one < 0
v0, _, vel, _ = collide(energy, pair(separation), tether=tether, path=10.0)
tethered_two = vel[0, 0] / v0

# Misalignment across the beam and stagger along it.
thermal = 0.0075
_, _, vel, _ = collide(energy, pair(separation), offset=0.001)
small_offset_angle = lab_angle(vel[0])
assert small_offset_angle > 90
_, _, vel, _ = collide(energy, pair(separation), offset=thermal)
offset_angle = lab_angle(vel[0])
_, _, vel, _ = collide(energy, [(thermal, separation / 2), (-thermal, -separation / 2)])
stagger_angle = lab_angle(vel[0])

# Lindhard-Scharff electronic drag, applied within 0.3 nm of a silicon atom.
# The law is not reliable at so low a speed in a material with a band gap, so
# this only shows how a drag of that size would act.
density = 50.0
bohr_speed = const.alpha * const.c * 1e9 * TIME_FS * 1e-15
stopping = (8 * math.pi * COULOMB * BOHR * ZP**(7 / 6) * ZS
            / (ZP**(2 / 3) + ZS**(2 / 3))**1.5)
v0, _, vel, _ = collide(energy, pair(separation), drag=stopping * density / bohr_speed)
drag_ratio = vel[0, 0] / v0
drag_loss = energy - kinetic(vel)
wavelength = const.h / math.sqrt(2 * MP * const.atomic_mass * energy * const.e) * 1e9
displacement = 15.0
max_transfer = 4 * MP * MS / (MP + MS)**2 * energy

print(f"Masses, P and Si: {MP:.0f}, {MS:.0f} u")
print(f"Single-collision angle limit: {angle_limit:.2f} deg")
print(f"Same limit with masses 30.974 and 27.977 u: {math.degrees(math.asin(27.977/30.974)):.2f} deg")
print(f"Largest single-collision angle in trajectory scan: {max(angles):.2f} deg")
print(f"Smallest single-collision forward v/v0: {single_min:.4f}")
print(f"Sum of two single-collision limits: {2*angle_limit:.2f} deg")
print(f"Critical recoil angle for pair reversal: {critical:.2f} deg")
print(f"Critical cos^2(psi), m1/(2 m2): {mu:.4f}")
print(f"Largest pair internal-energy fraction for reversal: {1-mu:.4f}")
print(f"Pair bound on v/v0 at psi = 0: {pair_formula(0):.4f}")
for degrees in (30, 50):
    print(f"Hard spheres at {degrees} deg, v/v0 trajectory, formula: "
          f"{hard[degrees]:.4f}, {pair_formula(math.radians(degrees)):.4f}")
print(f"Example energy: {energy:.1f} eV; Si-Si separation: {separation:.3f} nm")
print(f"ZBL screening length: {SCREEN:.5f} nm")
print(f"Initial P speed: {v0/TIME_FS*1000:.3f} nm/ps")
for trial, (ratio, psi_deg) in records.items():
    print(f"At {trial:.0f} eV: recoil angle {psi_deg:.2f} deg, v/v0 {ratio:.4f}")
print(f"Final P energy in example: {energy_p:.4f} eV")
print(f"Final energy of each Si in example: {energy_si:.4f} eV")
print(f"Sideways energy fraction in example: {sideways:.4f}")
print(f"Closest P-Si distance in example: {closest:.4f} nm")
print(f"Time for 10 to 90 percent of velocity change: {collision_fs:.1f} fs")
print(f"Threshold energy with ZBL repulsion at {separation:.3f} nm: {threshold:.2f} eV")
for trial, limit in limits.items():
    print(f"Largest reversing separation at {trial:.0f} eV: {limit:.4f} nm")
print(f"Rough Si bond depth, stiffness: {bond_depth:.1f} eV, {bond_stiffness:.0f} eV/nm^2")
print(f"Bond depth / incident energy: {bond_depth/energy:.2f}")
print(f"Bonded pair: v/v0 {bonded_ratio:.4f}, internal fraction {internal:.4f}")
print(f"Rough lattice frequency: {frequency_thz:.0f} THz; period: {1000/frequency_thz:.0f} fs")
print(f"One tethered Si, head-on: v/v0 {tethered_one:.4f}")
print(f"Two tethered Si: v/v0 {tethered_two:.4f}")
print(f"Rough displacement energy: {displacement:.0f} eV; largest single transfer: {max_transfer:.3f} eV")
print(f"P angle for 0.001 nm offset: {small_offset_angle:.1f} deg")
print(f"Rough thermal displacement used: {thermal:.4f} nm")
print(f"P angle for that offset across the beam: {offset_angle:.1f} deg")
print(f"P angle for stagger of plus/minus that along the beam: {stagger_angle:.1f} deg")
print(f"Rough Si atom density for drag: {density:.0f} nm^-3")
print(f"With electronic drag: v/v0 {drag_ratio:.4f}, energy lost {drag_loss:.3f} eV")
print(f"Initial P de Broglie wavelength: {wavelength:.5f} nm")
print("all tests passed")
```

Running it gives:

```
Masses, P and Si: 31, 28 u
Single-collision angle limit: 64.59 deg
Same limit with masses 30.974 and 27.977 u: 64.59 deg
Largest single-collision angle in trajectory scan: 64.57 deg
Smallest single-collision forward v/v0: 0.0508
Sum of two single-collision limits: 129.17 deg
Critical recoil angle for pair reversal: 41.92 deg
Critical cos^2(psi), m1/(2 m2): 0.5536
Largest pair internal-energy fraction for reversal: 0.4464
Pair bound on v/v0 at psi = 0: -0.2874
Hard spheres at 30 deg, v/v0 trajectory, formula: -0.1505, -0.1507
Hard spheres at 50 deg, v/v0 trajectory, formula: 0.1460, 0.1452
Example energy: 5.0 eV; Si-Si separation: 0.235 nm
ZBL screening length: 0.01267 nm
Initial P speed: 5.579 nm/ps
At 5 eV: recoil angle 33.41 deg, v/v0 -0.1145
At 50 eV: recoil angle 61.41 deg, v/v0 0.4146
At 1000 eV: recoil angle 87.91 deg, v/v0 0.9952
Final P energy in example: 0.0656 eV
Final energy of each Si in example: 2.4672 eV
Sideways energy fraction in example: 0.2992
Closest P-Si distance in example: 0.2223 nm
Time for 10 to 90 percent of velocity change: 40.2 fs
Threshold energy with ZBL repulsion at 0.235 nm: 13.18 eV
Largest reversing separation at 10 eV: 0.2486 nm
Largest reversing separation at 100 eV: 0.1484 nm
Largest reversing separation at 1000 eV: 0.0751 nm
Largest reversing separation at 10000 eV: 0.0295 nm
Rough Si bond depth, stiffness: 2.3 eV, 900 eV/nm^2
Bond depth / incident energy: 0.46
Bonded pair: v/v0 -0.2099, internal fraction 0.1455
Rough lattice frequency: 10 THz; period: 100 fs
One tethered Si, head-on: v/v0 -0.9282
Two tethered Si: v/v0 -0.8493
Rough displacement energy: 15 eV; largest single transfer: 4.987 eV
P angle for 0.001 nm offset: 179.6 deg
Rough thermal displacement used: 0.0075 nm
P angle for that offset across the beam: 177.4 deg
P angle for stagger of plus/minus that along the beam: 163.0 deg
Rough Si atom density for drag: 50 nm^-3
With electronic drag: v/v0 -0.1214, energy lost 0.183 eV
Initial P de Broglie wavelength: 0.00231 nm
all tests passed
```
